# Null-event kinetic Monte Carlo and rejection-free sampling: one continuous-time process

Atoms landing on a growing crystal surface move at very different rates. An isolated adatom may hop thousands of times while an atom held by two lateral neighbours does not move at all. A simulation can handle this spread in two ways. It can list every possible move, choose one that certainly happens, and draw the time until it happens. Or it can pick a site at random, try a move there, and often reject it. The second way needs no list of moves, but its failed attempts have no counterpart on the surface. What time should they take, and does the simulated growth still have the right fluctuations as well as the right averages?

Let the surface patch have a finite number of configurations $i$. A move from $i$ to a different configuration $j$ has rate $w_{i\to j}$, which does not change with time or depend on earlier history. The total escape rate is

$$K_i=\sum_{j\ne i}w_{i\to j}.$$

In rejection-free sampling the waiting time $\tau$ is exponential with mean $1/K_i$, and the destination is drawn independently with probability $w_{i\to j}/K_i$. The joint probability density of waiting time and destination is therefore

$$g_i(\tau,j)=K_ie^{-K_i\tau}\,\frac{w_{i\to j}}{K_i}=w_{i\to j}\,e^{-K_i\tau}. \tag{1}$$

The probability of no move during a time $\tau$ is $e^{-K_i\tau}$. If $K_i=0$ the system stays in $i$ for ever, and this survival probability is one.

Null-event sampling uses one trial rate $\Lambda$ for all configurations, with $\Lambda\ge K_i$ for every configuration that can be reached. Before each trial, time advances by an independent exponential increment of mean $1/\Lambda$. The trial then takes the system to $j$ with probability $w_{i\to j}/\Lambda$ and leaves it in $i$ with probability $1-K_i/\Lambda$. The bound ensures that this last number is not negative. The increment is added whether or not the trial succeeds, and its length is independent of the outcome.

Suppose that the first successful trial is the $n$th. The preceding $n-1$ trials were null, so the probability of this sequence with destination $j$ is

$$\left(1-\frac{K_i}{\Lambda}\right)^{n-1}\frac{w_{i\to j}}{\Lambda}. \tag{2}$$

The elapsed time is the sum of $n$ exponential increments. Its density is

$$f_n(\tau)=\frac{\Lambda^n\tau^{n-1}}{(n-1)!}\,e^{-\Lambda\tau}. \tag{3}$$

For $n=1$ this is the exponential density itself. If it holds for $n$, adding one more increment, of length $\tau-s$, gives

$$\begin{aligned}
f_{n+1}(\tau)&=\int_0^\tau f_n(s)\,\Lambda e^{-\Lambda(\tau-s)}\,ds\\
&=\frac{\Lambda^{n+1}e^{-\Lambda\tau}}{(n-1)!}\int_0^\tau s^{n-1}ds
=\frac{\Lambda^{n+1}\tau^n}{n!}\,e^{-\Lambda\tau},
\end{aligned}$$

which is (3) with $n$ replaced by $n+1$. The increments are independent of the outcomes, so the joint density is the product of (2) and (3), summed over the unobserved number of trials. With $m=n-1$,

$$\begin{aligned}
g_i^{\rm null}(\tau,j)
&=\sum_{n=1}^{\infty}\left(1-\frac{K_i}{\Lambda}\right)^{n-1}\frac{w_{i\to j}}{\Lambda}\,\frac{\Lambda^n\tau^{n-1}}{(n-1)!}\,e^{-\Lambda\tau}\\
&=w_{i\to j}\,e^{-\Lambda\tau}\sum_{m=0}^{\infty}\frac{[(\Lambda-K_i)\tau]^m}{m!}\\
&=w_{i\to j}\,e^{-\Lambda\tau}e^{(\Lambda-K_i)\tau}=w_{i\to j}\,e^{-K_i\tau}.
\end{aligned}\tag{4}$$

One factor $\Lambda$ from (3) cancels the denominator of $w_{i\to j}/\Lambda$, and the other $n-1$ factors turn $1-K_i/\Lambda$ into $\Lambda-K_i$. The result is (1). The artificial rate has disappeared from the whole distribution, and the waiting time is again independent of the destination.

A simulation is usually stopped at a chosen time, so the last interval contains no successful trial and needs its own factor. The probability of $n$ trials in a time $\tau$ is the probability that the $n$th occurs at some $s<\tau$ and the next increment exceeds $\tau-s$. For $n\ge1$,

$$\int_0^\tau f_n(s)\,e^{-\Lambda(\tau-s)}ds=\frac{(\Lambda\tau)^n}{n!}\,e^{-\Lambda\tau},$$

and the same expression holds for $n=0$. This is a Poisson distribution. All the trials are null with probability

$$\sum_{n=0}^{\infty}\frac{(\Lambda\tau)^n}{n!}e^{-\Lambda\tau}\left(1-\frac{K_i}{\Lambda}\right)^n=e^{-\Lambda\tau+(\Lambda-K_i)\tau}=e^{-K_i\tau}, \tag{5}$$

as in rejection-free sampling. Equation (5) also fixes how a configuration is recorded. If an increment carries the clock past the observation time, the configuration to record is the one before the trial that ends this increment.

After a successful trial, the next increment and the next random choices are independent of everything that went before, so (4) applies afresh to the new configuration. Consider a trajectory that starts in $i_0$, visits $i_1,\dots,i_m$ after waiting times $\tau_1,\dots,\tau_m$, and is then observed for a further time $\tau_{\rm last}$ without a move. In both methods its probability density is

$$\left[\prod_{r=1}^{m}w_{i_{r-1}\to i_r}\,e^{-K_{i_{r-1}}\tau_r}\right]e^{-K_{i_m}\tau_{\rm last}}. \tag{6}$$

The number of moves in a finite time is finite with probability one, because it cannot exceed the Poisson-distributed number of trials. Equation (6) therefore fixes the probability of every trajectory, and with it all correlations between different times. The equality is one of probability laws. Two runs started from the same random seed use their random numbers differently and do not follow the same path.

The master equation shows the same cancellation. Let $p_i(t)$ be the probability of configuration $i$, and define $Q_{ji}=w_{i\to j}$ for $j\ne i$ and $Q_{ii}=-K_i$, so that $dp/dt=Qp$. One trial multiplies $p$ by $P=1+Q/\Lambda$. Averaging over the Poisson number of trials gives

$$\sum_{n=0}^{\infty}\frac{(\Lambda t)^n}{n!}e^{-\Lambda t}P^n=e^{-\Lambda t}e^{\Lambda tP}=e^{-\Lambda t}e^{\Lambda t+Qt}=e^{Qt}.$$

The last step is allowed because the identity matrix commutes with $Q$. A larger $\Lambda$ means more trials, each less likely to succeed, and leaves the evolution unchanged.

On a lattice the total $K_i$ need not be calculated. Take $N$ sites with periodic boundaries, each either empty or holding one atom. Atoms land on each empty site at rate $F$. An atom with $n$ occupied lateral neighbours attempts hops at total rate

$$r_n=\nu\exp\left[-\frac{E_s+nE_n}{k_BT}\right],$$

shared equally among four directions, and a hop towards a filled site is blocked. Here $\nu$ is the attempt frequency, $E_s$ the hopping barrier of an isolated atom and $E_n$ the increase per neighbour. Choose a number $b$ no smaller than $r_0$ and $F$, and set $\Lambda=Nb$. A trial picks a site with probability $1/N$. If the site is empty, an atom lands with probability $F/b$. If it is filled, a direction is picked with probability $1/4$ and an unblocked hop is accepted with probability $r_n/b$. Per trial, a given move then has probability

$$\frac1N\,\frac Fb=\frac F\Lambda,\qquad \frac1N\,\frac14\,\frac{r_n}{b}=\frac{r_n/4}{\Lambda},$$

for landing and for hopping. These are the required ratios $w_{i\to j}/\Lambda$. Blocked hops are null events and must advance the clock like any other rejection.

For numbers, take a $3\times3$ patch, which has $2^9=512$ configurations, with $\nu=10^{13}\ \mathrm{s^{-1}}$, $E_s=1.58$ eV, $E_n=0.24$ eV, $T=700$ K and $F=1$ monolayer (ML) per second. These are rough values in the regime of gallium adatoms on GaAs(001). With $k_BT=0.060321$ eV,

$$r_0=10^{13}\,e^{-1.58/0.060321}\ \mathrm{s^{-1}}=42.12\ \mathrm{s^{-1}},$$

while one neighbour reduces the rate to $0.788\ \mathrm{s^{-1}}$ and two reduce it to $0.0148\ \mathrm{s^{-1}}$. The tightest site bound is $b=r_0$, which gives $\Lambda=9\times42.12=379.1\ \mathrm{s^{-1}}$.

Start with a single adatom on the patch. It hops at $42.12\ \mathrm{s^{-1}}$ and eight empty sites can receive an atom, so $K=50.12\ \mathrm{s^{-1}}$ and the mean wait is $1/K=19.95$ ms. The probability of success per trial is $K/\Lambda$, so on average $379.1/50.12=7.56$ trials are needed. In 40,000 simulated null-event trajectories the mean wait was 19.82 ms, with a standard error of $19.95/\sqrt{40000}=0.10$ ms, and the mean number of trials was 7.53. The first move should be a landing with probability $8/50.12=0.160$, however long the wait. The simulated fraction was 0.163 both for waits shorter than the median and for longer ones, in line with the independence found in (4).

The distribution of the increments matters. Suppose that each trial advances time by the fixed amount $1/\Lambda$. Let $q=1-K/\Lambda$ be the probability of a null trial, so that the number of trials $n$ has probability $(1-q)q^{n-1}$. Differentiating the geometric series once and twice gives $\sum nq^{n-1}=(1-q)^{-2}$ and $\sum n(n-1)q^{n-2}=2(1-q)^{-3}$. Hence

$$\langle n\rangle=\frac1{1-q},\qquad \langle n(n-1)\rangle=\frac{2q}{(1-q)^2},$$

$$\mathrm{Var}(n)=\frac{2q}{(1-q)^2}+\frac1{1-q}-\frac1{(1-q)^2}=\frac{q}{(1-q)^2}.$$

Since $1-q=K/\Lambda$, the fixed clock gives

$$\frac{\langle n\rangle}{\Lambda}=\frac1K,\qquad \frac{\mathrm{Var}(n)}{\Lambda^2}=\frac1{K^2}\left(1-\frac K\Lambda\right). \tag{7}$$

The mean wait is right but the variance is too small. Random increments supply the missing part. Each has variance $1/\Lambda^2$, and on average there are $\Lambda/K$ of them, which adds $1/(K\Lambda)$ and restores the total to $1/K^2$. For the single adatom the fixed clock gives 0.868 of the correct variance. In the simulation the variance multiplied by $K^2$ was 0.847 with fixed increments and 0.971 with exponential ones. The latter lies about two standard errors below one, the standard error being $\sqrt{8/40000}=0.014$ for an exponential distribution.

Two limits of (7) are instructive. When $\Lambda\gg K$, nearly all trials are null, the geometric distribution of trials approaches an exponential distribution of times, and the fixed clock becomes accurate for the waiting time. When $\Lambda=K$, every trial succeeds and the fixed clock makes the wait deterministic. With exponential increments, this second limit is rejection-free sampling itself.

Now let the patch grow from empty for 0.2 s. Hops conserve the number of atoms, and each empty site fills at rate $F$, so the mean coverage obeys $d\theta/dt=F(1-\theta)$ and

$$\theta(t)=1-e^{-Ft}=1-e^{-0.2}=0.181.$$

Other quantities depend on hopping as well. The table compares the master equation, solved with the matrix exponential of all 512 configurations, with 40,000 trajectories of each method. An island here means at least two atoms on neighbouring sites. The last row is a statement about two times.

| Quantity | Master equation | Null-event | Rejection-free |
|---|---:|---:|---:|
| Coverage | 0.1813 | 0.1825 | 0.1813 |
| Isolated atoms per site | 0.0461 | 0.0460 | 0.0460 |
| Island at 0.2 s | 0.4727 | 0.4775 | 0.4725 |
| No island at 0.1 s, island at 0.2 s | 0.2958 | 0.2989 | 0.2969 |

The largest deviations are the null-event coverage and island probability, each nearly two standard errors high. The standard errors are 0.0006 and 0.0025. The two deviations are not independent evidence, since they come from the same trajectories.

The price of rejection follows from the two event rates. Trials occur at rate $\Lambda$ in every configuration, so their mean number is $\Lambda t=379.1\times0.2=75.8$. Real moves occur at rate $K_i$ in configuration $i$, so their mean number is $\int_0^t\langle K\rangle\,dt'$. Simpson integration of the master-equation solution gives 4.83. Of these, $9\times0.181=1.63$ are landings and the other 3.20 are hops. There are $75.8/4.83=15.7$ trials per real move. For this run, null-event sampling saves computing time if one trial costs less than about one sixteenth of a rejection-free move, including the upkeep of its list.

If the clock instead advances by an exponential increment of mean $1/\Lambda$ only when a move is accepted, every configuration with $K_i>0$ is left at rate $\Lambda$. The destination probabilities remain $w_{i\to j}/K_i$, so the effective rates are $w_{i\to j}\Lambda/K_i$. The speed-up is $379.1/9=42.1$ for the empty patch but 7.56 for the patch with one adatom. Because it depends on the configuration, no single rescaling factor for time can remove it; each stay would have to be stretched by its own $\Lambda/K_i$, which requires the $K_i$ that the method set out to avoid. With these effective rates the master equation gives a coverage of 1.000 after 0.2 s, instead of 0.181.

A bound that is too low causes a quieter error. Halving $b$ to $21.06\ \mathrm{s^{-1}}$ gives $\Lambda=189.5\ \mathrm{s^{-1}}$. This still exceeds the largest escape rate of the patch, $132.4\ \mathrm{s^{-1}}$, which belongs to three isolated atoms and six empty sites: $3\times42.12+6$. Yet the site-picking scheme fails, because an acceptance probability $r_0/b=2$ acts as one. Isolated atoms then hop at half their proper rate, and their number per site rises from 0.0461 to 0.0532, or by 15%. In this scheme the bound must hold for each site; a bound on the total rate alone is not enough.

For the same growth run, the fixed clock has a milder effect. It completes 75 trials by 0.2 s and gives 0.0466 isolated atoms per site, about 1% above the correct value. More than half of this difference comes from rounding 75.8 trials down to 75: the master equation at $t=75/\Lambda$ gives 0.0464, so the fixed increments themselves add only about 0.0002.

The equivalence concerns sampling; it does not make the surface model realistic. A $3\times3$ patch is only about 1 nm wide. With the rates and time held fixed, a $4\times4$ patch has 0.0310 isolated atoms per site, a third fewer. Much of the reason is that an atom alone on a patch has no partner. The number of atoms grows as if the $N$ sites filled independently, so the probability of a single atom, divided by $N$, is

$$\theta(1-\theta)^{N-1}=\theta e^{-(N-1)Ft}.$$

This is 0.0366 for nine sites and 0.0090 for sixteen. On the small patch, lone atoms thus make up most of the 0.0461, and this part does not depend on the hop rate.

That also limits the response to other changes. Lowering $E_s$ by 0.05 eV raises $r_0$ to $96.5\ \mathrm{s^{-1}}$ but lowers the isolated density only to 0.0417. Making hops along one axis four times as frequent as along the other, at fixed total hop rate, gives 0.0463; this weak response is not due to the small patch, since it is equally weak on a $20\times20$ patch. At 853 K, with the other parameters unchanged, $r_0$ is about $4600\ \mathrm{s^{-1}}$, the isolated density is 0.0393, and the mean number of trials in 0.2 s rises from 76 to about 8300.

The model also refuses atoms that arrive on filled sites. Their amount is $\int_0^tF\theta\,dt'=Ft-\theta(t)=0.0187$ ML, or 9% of the 0.2 ML supplied, and a real surface would start a second layer with some of them. Desorption with a rough barrier of 2.5 eV and the same $\nu$ would remove about $2\times10^{-7}$ ML, which is negligible here. Arsenic kinetics and surface reconstruction are left out, and their effect has not been estimated. Among the changes made to the $3\times3$ patch, enlarging it had the largest effect, but this ranking reflects the lone-atom floor. On a $20\times20$ patch the isolated density is about 0.03, lowering $E_s$ by 0.05 eV reduces it to about 0.019, and 853 K reduces it to about 0.005; the effect of second-layer atoms on that density was not computed. The value 0.0461 should therefore not be read as a prediction for GaAs. Adding further kinds of moves would leave the equivalence intact, provided that their rates are constant in time and that, once a site is picked, each of its moves is carried out with probability equal to its rate divided by $b$. If moves are proposed in proportion to their rates, this needs $b$ no smaller than the summed rate of the moves assigned to any one site. If one of $M$ moves is picked uniformly, as with the four directions above, $b$ must be at least $M$ times the largest single rate.
